Stoichiometric point of a fuel in any oxidiser: the electron-count rule

Let one fuel molecule give v_f electrons on full oxidation, and let one oxidiser molecule take v_o electrons. In a gas made of this fuel and this oxidiser alone, the stoichiometric mole fraction of fuel is

x_st = v_o / (v_o + v_f).

For hydrogen in nitrogen trifluoride, v_f = 2 and v_o = 3, so x_st = 3/5, or 60 percent H₂. This page derives the rule twice, first from charge and then from atoms, and applies it to a model chamber-clean exhaust.


1. Terms and conventions

Amounts are in moles. With n_f moles of fuel and n_o moles of oxidiser, x = n_f/(n_f + n_o). For ideal gases at a common temperature and pressure, x is also the volume fraction.

The stoichiometric point is the composition at which both reactants can be converted completely into the stated end products, with neither left over.

"Full oxidation" needs a list of end products. Here it is:

- Hydrogen ends as HF, H₂O or HCl.
- Silicon ends as SiF₄, SiO₂ or SiCl₄.
- Nitrogen ends as N₂, whether it came from the fuel or from the oxidiser.

Each element E gets a charge q_E, its oxidation number in these products: +1 for H, +4 for Si, −1 for F and Cl, −2 for O, and 0 for N. These charges are bookkeeping. They make no claim that free ions exist in the gas. With them, every end product on the list has total charge zero.

The electron counts follow by balancing charge in a half-reaction. If N_E is the number of atoms of E in the molecule, then

v_f = Σ q_E N_E for the fuel,
v_o = −Σ q_E N_E for the oxidiser.

A molecule counts as a fuel here if its v_f is positive, and as an oxidiser if its v_o is positive. The oxidisers on this page give

O₂ + 4 e⁻ → 2 O²⁻, so v_o = 4
N₂O + 2 e⁻ → N₂ + O²⁻, so v_o = 2
NF₃ + 3 e⁻ → ½ N₂ + 3 F⁻, so v_o = 3
F₂ + 2 e⁻ → 2 F⁻, so v_o = 2
Cl₂ + 2 e⁻ → 2 Cl⁻, so v_o = 2

and three fuels give

H₂ → 2 H⁺ + 2 e⁻, so v_f = 2
NH₃ → ½ N₂ + 3 H⁺ + 3 e⁻, so v_f = 3
SiH₄ → Si⁴⁺ + 4 H⁺ + 8 e⁻, so v_f = 8.


2. First derivation: charge balance

The idea is to add the two half-reactions and require that no electron is left over.

Step 1. Convert all the fuel. The n_f moles of fuel turn into bookkeeping ions, with N₂ where nitrogen is present, and release n_f v_f moles of electrons.

Step 2. Convert all the oxidiser. The n_o moles of oxidiser turn into bookkeeping ions and N₂, and take up n_o v_o moles of electrons.

Step 3. Add the two. The end products contain no free electrons, so release and uptake must be equal:

n_f v_f = n_o v_o.

This condition is necessary. If n_f v_f is the larger, some of the electrons have no taker, and part of the fuel must stay unconverted. If n_o v_o is the larger, part of the oxidiser must stay unconverted.

Step 4. Check that the condition is also sufficient. The starting gas is neutral and the electrons cancel, so the bookkeeping ions carry equal totals of positive and negative charge. They can therefore be paired into neutral products until none remain. For H⁺ and F⁻ the product is HF. For Si⁴⁺ and O²⁻ it is SiO₂. The other pairs of a positive and a negative ion give the other compounds on the list in section 1. Nothing is left over, which is the definition of the stoichiometric point.

Step 5. Turn the ratio into a mole fraction. From step 3, n_o = n_f v_f/v_o. Hence

x_st = n_f / (n_f + n_f v_f/v_o)
= 1 / (1 + v_f/v_o)
= v_o / (v_o + v_f).

For hydrogen in NF₃, the smallest whole numbers that equalise the electrons are three H₂ and two NF₃, with six electrons on each side:

3 H₂ → 6 H⁺ + 6 e⁻
2 NF₃ + 6 e⁻ → N₂ + 6 F⁻
Sum: 3 H₂ + 2 NF₃ → 6 HF + N₂

Three of the five reactant molecules are H₂, so x_st = 3/5.


3. Second derivation: atom inventories and a maximum

This route uses no electrons until its last line. It asks how much product one mole of mixture can form, and finds the composition at which that amount peaks.

Step 1. Write the molecules by their atoms. Let the fuel be Si_m H_h N_n, where m, h and n are atom counts and m and h are not both zero. Let the oxidiser be N_a Y_b, where Y is O, F or Cl and b is positive. Let z be the valence of Y: 2 for O, and 1 for F or Cl. The five oxidisers above all have this form.

Step 2. Count the Y atoms that a fuel molecule needs. In the end products, each Si atom binds 4/z atoms of Y, and each H atom binds 1/z atoms of Y. As examples, SiO₂ has two O per Si, and H₂O has half an O per H. One fuel molecule therefore needs

g = (4m + h)/z

atoms of Y.

Step 3. Set up a partial conversion. Take one mole of mixture with fuel fraction x. Let r moles of fuel and s moles of oxidiser react. The supplies impose

r ≤ x and s ≤ 1 − x.

The reacted oxidiser delivers b s moles of Y atoms, and the reacted fuel binds g r moles of them. Conservation of Y requires

Q = g r = b s,

where Q is the amount of Y bound in the end products. Nitrogen closes its own balance by forming (n r + a s)/2 moles of N₂, so it puts no further limit on r or s.

Step 4. Find the largest Q at a given x. The fuel supply sets the ceiling g x, and the oxidiser supply sets the ceiling b(1 − x). The lower ceiling can be reached by using up the reactant that sets it, so

Q_max(x) = min[ g x, b(1 − x) ].

Step 5. Find the peak. The first ceiling rises with x and the second falls. They cross at the composition x* where g x* = b(1 − x*), which gives

x* = b / (b + g).

To the left of x*, Q_max is at most g x, which is below g x*. To the right, Q_max is at most b(1 − x), which is below b(1 − x*). The crossing is therefore the one maximum.

Step 6. Show that the peak is the stoichiometric point. At x*, Q_max equals both ceilings. Then r = x* and s = 1 − x*, so both reactants are used up. At any other x the ceilings differ, and the reactant with the higher ceiling is left over in part. Hence x* = x_st.

Step 7. Insert g and multiply numerator and denominator by z:

x_st = b z / (b z + 4m + h).

Step 8. Translate into electron counts. With the charges of section 1, nitrogen contributes zero, Y contributes −z per atom, Si contributes +4 and H contributes +1. So v_o = b z and v_f = 4m + h, and

x_st = v_o / (v_o + v_f).

For hydrogen in NF₃, m = 0, h = 2, b = 3 and z = 1. Then Q is the amount of HF, with Q_max = min[2x, 3(1 − x)]. The two lines cross at x = 3/5, where one mole of mixture can form 1.20 mol of HF.


4. What each route assumes

Both routes assume that the end products are fixed in advance, that atoms are conserved, and that the initial pair contains no third gas. Neither asks how fast the reaction runs or whether it starts.

The charge route assumes in addition:

- Each element has one charge that is the same in all its end products.
- Every end product is neutral, and no free electrons remain.
- The compounds formed by pairing the positive and negative ions are allowed end products.

It does not need the oxidiser to contain a single binding element. It therefore covers a blend of oxidisers as well, which section 6 uses.

The atom route assumes in addition:

- The fuel and oxidiser have the formulas Si_m H_h N_n and N_a Y_b.
- Each Si and each H atom binds a fixed number of Y atoms.
- All nitrogen from reacted molecules leaves as N₂.

It needs no electron transfer to find the composition. Charges enter in step 8, where the atom counts are renamed.

A change of end products changes the counts. Suppose the nitrogen of NF₃ ended as NH₃ instead of N₂. Its charge would go from +3 to −3, so v_o would be 6, and hydrogen would have x_st = 6/8 = 3/4. The balanced equation agrees:

NF₃ + 3 H₂ → NH₃ + 3 HF.

Likewise, if SiH₄ in O₂ ended as SiO₂ and H₂, the hydrogen would give no net electrons to the oxidiser. Then v_f = 4 and x_st = 1/2, in agreement with SiH₄ + O₂ → SiO₂ + 2 H₂. State the end products before you quote v_f or v_o.

No reaction rate, heat release or heat loss enters either derivation. The rule therefore gives no flammability limit and no ignition energy. A mixture away from x_st is not shown to be safe by being away from it.


5. Reading the rule

The table lists x_st for the end products of section 1.

Oxidiser | v_o | H₂ (v_f = 2) | NH₃ (v_f = 3) | SiH₄ (v_f = 8)
O₂ | 4 | 2/3 | 4/7 | 1/3
N₂O | 2 | 1/2 | 2/5 | 1/5
NF₃ | 3 | 3/5 | 1/2 | 3/11
F₂ | 2 | 1/2 | 2/5 | 1/5
Cl₂ | 2 | 1/2 | 2/5 | 1/5

Down a column, a larger v_o moves the point towards fuel, because each oxidiser molecule can serve more fuel. Along a row, a larger v_f moves it towards oxidiser.

The same counts give the leftover away from the point. In one mole of the pair, the electrons offered minus the electrons that can be taken are

x v_f − (1 − x) v_o = (v_f + v_o)(x − x_st).

If this is positive, divide it by v_f to get the moles of fuel left after the oxidiser has been used up. If it is negative, divide its magnitude by v_o to get the moles of oxidiser left after the fuel has been used up.

Take H₂ in NF₃ at x = 0.7. Complete use of the NF₃ leaves 0.250 mol of H₂ per mole of initial mixture.


6. A model chamber-clean exhaust

Now add an inert purge. Let y_d be the mole fraction of diluent in the whole gas. The diluent neither gives nor takes electrons, so the ratio n_f/n_o at the stoichiometric point is unchanged. Fuel and oxidiser together make up 1 − y_d of the gas, hence the fuel fraction of the whole gas is

y_f = x_st (1 − y_d).

Consider an exhaust line that carries 30 cm³/s of NF₃ and 500 cm³/s of N₂ purge. All flows are referred to one temperature and pressure, and the gases are treated as ideal. Hydrogen enters the same line. The stoichiometric hydrogen flow is v_o/v_f = 3/2 times the NF₃ flow, or 45 cm³/s. In the whole gas this is 7.83 percent H₂, although it is still 60 percent of the H₂ and NF₃ taken together.

Quote the basis with the number. A hydrogen reading from the diluted line must be compared with y_f, and a composition of the undiluted pair with x_st.

Next, let the plasma source split part of the NF₃ before the exhaust:

2 NF₃ → N₂ + 3 F₂.

Let δ be the fraction of NF₃ split, and assume that all the released fluorine reaches the exhaust as F₂. Each mole of NF₃ fed then arrives as

1 − δ mol of NF₃, 3δ/2 mol of F₂ and δ/2 mol of N₂.

The electrons it can take are

3(1 − δ) + 2(3δ/2) = 3 mol.

The split does not change the hydrogen demand, which stays at 3/2 mol of H₂ per mole of NF₃ fed. It does change the number of oxidiser molecules, which becomes

(1 − δ) + 3δ/2 = 1 + δ/2 mol.

For a blend, charge balance reads n_f v_f = Σ n_i v_i, where i runs over the oxidisers. The rule therefore holds with v_o replaced by the mean electron count per oxidiser molecule, here 3/(1 + δ/2). With v_f = 2,

x_st = 3/(5 + δ),

where x_st counts H₂, NF₃ and F₂ but no N₂. The formula returns 3/5 for pure NF₃ (δ = 0) and 1/2 for pure F₂ (δ = 1), as in the table.

For an assumed split fraction δ = 0.9, x_st is 50.8 percent. The stoichiometric hydrogen flow is still 45 cm³/s. The split has added molecules to the line, so this flow is now 7.48 percent of the whole gas, less than without the split. These values belong to the model exhaust with its stated flows and assumed split.

To use the rule on another line, list the end products, count v_f and v_o, find x_st for the undiluted pair, and apply the factor 1 − y_d last.